# Charged sheets at dielectric interfaces: finite-volume electrostatics and mesh choice: a numerical check

```python
# Result under test: a vertex-centred finite-volume Poisson solver with a charged
# sheet of zero thickness at z = 0 between two dielectrics gives the jump
# D_z(0+) - D_z(0-) = sigma and Gauss's law on nonuniform meshes.
# Symbols: x lateral, z vertical (nm); phi potential (V); D = -eps0*eps*grad(phi)
# in e/nm^2; sigma(x) = N0 + N1*cos(k*x) in e/nm^2; t_top, t_bot thicknesses;
# the domain is half a period, 0 < x < X, with no lateral flux at its two ends.
import numpy as np
import scipy.sparse as sp
from scipy import constants as c
from scipy.integrate import quad
from scipy.interpolate import RectBivariateSpline
from scipy.sparse.linalg import spsolve

EPS0 = c.epsilon_0 / c.e * 1e-9      # e/(V nm)
TO_UC = c.e * 1e18 * 100             # e/nm^2 -> uC/cm^2
TO_CM2 = 1e14                        # 1/nm^2 -> 1/cm^2

# Example inputs (rough typical material values)
t_top, t_bot, eps_top, eps_bot = 10.0, 30.0, 18.0, 3.9
N0, N1, period = 0.03, 0.02, 40.0
phi_top, phi_bot, temperature = -1.2, 0.0, 300.0
k, X = 2 * np.pi / period, period / 2


def dual_widths(h):
    """Widths of the control cells whose faces lie midway between nodes."""
    return np.r_[h / 2, 0] + np.r_[0, h / 2]


def cell_charge(x, n0, n1):
    """Exact integral of the sheet charge over each control-cell width."""
    faces = np.r_[x[0], (x[1:] + x[:-1]) / 2, x[-1]]
    return np.diff(n0 * faces + n1 * np.sin(k * faces) / k)


def chain(g):
    """Matrix of a chain of conductances g joining neighbouring nodes."""
    n = len(g)
    diff = sp.diags([-np.ones(n), np.ones(n)], [0, 1], shape=(n, n + 1))
    return diff.T @ sp.diags(g) @ diff


def solve_sheet(x, z, ex, ez, charge_on_sheet):
    """Potential at the nodes, and charges on bottom and top gate (e/nm)."""
    dx, dz = np.diff(x), np.diff(z)
    A = EPS0 * (sp.kron(chain(1 / dx), sp.diags(dual_widths(ex * dz)))
                + sp.kron(sp.diags(dual_widths(dx)), chain(ez / dz)))
    A = A.tocsr()
    js = int(np.argmin(abs(z)))
    assert abs(z[js]) < 1e-12        # a mesh line must lie on the sheet
    charge = np.zeros((len(x), len(z)))
    charge[:, js] = charge_on_sheet
    phi = np.zeros_like(charge)
    phi[:, 0], phi[:, -1] = phi_bot, phi_top
    free = np.ones(phi.shape, dtype=bool)
    free[:, [0, -1]] = False
    f = np.flatnonzero(free.ravel())
    rhs = (charge.ravel() - A @ phi.ravel())[f]
    phi[free] = spsolve(A[f][:, f].tocsc(), rhs)
    outflow = (A @ phi.ravel()).reshape(phi.shape)
    return phi, outflow[:, 0].sum(), outflow[:, -1].sum()


def two_layer_eps(z):
    return np.where((z[1:] + z[:-1]) / 2 > 0, eps_top, eps_bot)


def graded_x(n):
    s = np.linspace(0, 1, n + 1)
    return X * (s - 0.12 * np.sin(2 * np.pi * s))


def graded_unit(n):
    return np.expm1(2 * np.linspace(0, 1, n + 1)) / np.expm1(2)


# Closed-form reference solution
C_top, C_bot = EPS0 * eps_top / t_top, EPS0 * eps_bot / t_bot
phi0 = (C_top * phi_top + C_bot * phi_bot + N0) / (C_top + C_bot)


def mode_response(q):
    """Sheet potential per unit charge amplitude at wave number q (V nm^2/e)."""
    return 1 / (EPS0 * q * (eps_top / np.tanh(q * t_top)
                            + eps_bot / np.tanh(q * t_bot)))


phi1 = N1 * mode_response(k)


def exact_potential(x, z, amplitude):
    zu, zd = np.maximum(z, 0), np.minimum(z, 0)
    mean = np.where(z > 0, phi0 + (phi_top - phi0) * zu / t_top,
                    phi0 - (phi_bot - phi0) * zd / t_bot)
    shape = np.where(z > 0, np.sinh(k * (t_top - zu)) / np.sinh(k * t_top),
                     np.sinh(k * (t_bot + zd)) / np.sinh(k * t_bot))
    return mean + amplitude * np.outer(np.cos(k * x), shape)


# Irregular random mesh: conservation and the uniform sheet
rng = np.random.default_rng(7)


def random_nodes(length, n):
    s = np.r_[0, np.cumsum(rng.uniform(0.1, 1, n))]
    return length * s / s[-1]


xr = random_nodes(X, 24)
zr = np.r_[-random_nodes(t_bot, 15)[::-1], random_nodes(t_top, 12)[1:]]
er, dxr, dzr = two_layer_eps(zr), np.diff(xr), np.diff(zr)
phi, _, _ = solve_sheet(xr, zr, er, er, cell_charge(xr, N0, 0))
uniform_error = abs(phi - exact_potential(xr, zr, 0)).max()
assert uniform_error < 1e-10

qr = cell_charge(xr, N0, N1)
phi, Q_bot, Q_top = solve_sheet(xr, zr, er, er, qr)
neutrality = abs(Q_bot + Q_top + qr.sum())
assert neutrality < 1e-10
assert abs(Q_top - X * C_top * (phi_top - phi0)) < 1e-10
assert abs(Q_bot - X * C_bot * (phi_bot - phi0)) < 1e-10
# Fluxes through the faces of a block of cells, written out face by face
I, jl, jh = 9, 11, 19
wr = dual_widths(dxr)[:I + 1]
block = EPS0 * er[jh] / dzr[jh] * np.sum(wr * (phi[:I+1, jh] - phi[:I+1, jh+1]))
block += EPS0 * er[jl-1] / dzr[jl-1] * np.sum(
    wr * (phi[:I+1, jl] - phi[:I+1, jl-1]))
for j in range(jl, jh + 1):
    height = (er[j-1] * dzr[j-1] + er[j] * dzr[j]) / 2
    block += EPS0 * height * (phi[I, j] - phi[I+1, j]) / dxr[I]
face = (xr[I] + xr[I+1]) / 2
block_error = abs(block - N0 * face - N1 * np.sin(k * face) / k)
assert block_error < 1e-10


# Graded meshes: accuracy of potential, jump and contour flux
def away_derivative(f0, f1, f2, h1, H):
    """Second-order derivative at f0, pointing to f1 (distance h1), f2 (H)."""
    return ((f1 - f0) / h1 * H - (f2 - f0) / H * h1) / (H - h1)


gl_node, gl_weight = np.polynomial.legendre.leggauss(60)


def integrate(func, lo, hi):
    points = (hi + lo) / 2 + (hi - lo) / 2 * gl_node
    return (hi - lo) / 2 * np.sum(gl_weight * func(points))


box_x, box_up, box_down = 7.0, 3.0, 4.0
enclosed = N0 * box_x + N1 * np.sin(k * box_x) / k
sizes, table = (10, 20, 40, 80), []
for n in sizes:
    x, g = graded_x(n), graded_unit(n)
    z = np.r_[-t_bot * g[::-1], t_top * g[1:]]
    eps = two_layer_eps(z)
    phi, Q_bot, Q_top = solve_sheet(x, z, eps, eps, cell_charge(x, N0, N1))
    sigma = N0 + N1 * np.cos(k * x)
    up, down = z[n+1], -z[n-1]
    D_up = -EPS0 * eps_top * away_derivative(
        phi[:, n], phi[:, n+1], phi[:, n+2], up, z[n+2])
    D_down = EPS0 * eps_bot * away_derivative(
        phi[:, n], phi[:, n-1], phi[:, n-2], down, -z[n-2])
    bare = -EPS0 * (eps_top * (phi[:, n+1] - phi[:, n]) / up
                    + eps_bot * (phi[:, n-1] - phi[:, n]) / down)
    above = RectBivariateSpline(x, z[n:], phi[:, n:])
    below = RectBivariateSpline(x, z[:n+1], phi[:, :n+1])
    fluxes = [
        -EPS0 * eps_top * integrate(
            lambda s: above.ev(s, 0*s + box_up, dy=1), 0, box_x),
        EPS0 * eps_bot * integrate(
            lambda s: below.ev(s, 0*s - box_down, dy=1), 0, box_x),
        -EPS0 * eps_top * integrate(
            lambda s: above.ev(0*s + box_x, s, dx=1), 0, box_up),
        -EPS0 * eps_bot * integrate(
            lambda s: below.ev(0*s + box_x, s, dx=1), -box_down, 0)]
    table.append([abs(phi - exact_potential(x, z, phi1)).max(),
                  abs(D_up - D_down - sigma).max(), abs(bare - sigma).max(),
                  abs(sum(fluxes) / enclosed - 1)])
table = np.array(table)
orders = np.log2(table[-2, :3] / table[-1, :3])
assert 1.8 < orders[0] < 2.2 and 1.7 < orders[1] < 2.3
assert 0.8 < orders[2] < 1.3
assert table[-1, 3] < 1e-3
bare_error = bare[0] - sigma[0]
bare_predicted = -EPS0 * k**2 * phi1 * (eps_top * up + eps_bot * down) / 2
assert abs(bare_error / bare_predicted - 1) < 0.1   # leading order in spacing

# Largest smooth field in each oxide (V/nm)
field = [np.hypot(s(x, zz, dx=1), s(x, zz, dy=1)).max()
         for s, zz in ((above, z[n:]), (below, z[:n+1]))]
peak_top = (phi0 - phi_top) / t_top + phi1 * k / np.tanh(k * t_top)
peak_bot = (phi_bot - phi0) / t_bot + phi1 * k / np.tanh(k * t_bot)
assert abs(field[0] / peak_top - 1) < 0.01
assert abs(field[1] / peak_bot - 1) < 0.01

# Neglected: thickness and anisotropic permittivity of the monolayer
d, eps_in, eps_out = 0.65, 15.0, 6.0
g, half = graded_unit(60), np.linspace(0, d / 2, 9)
zs = np.r_[-d/2 - t_bot * g[::-1], -half[::-1][1:], half[1:],
           d/2 + t_top * g[1:]]
mid = (zs[1:] + zs[:-1]) / 2
ex = np.where(abs(mid) < d / 2, eps_in, np.where(mid > 0, eps_top, eps_bot))
ez = np.where(abs(mid) < d / 2, eps_out, ex)
xs = graded_x(60)
phi_slab, _, _ = solve_sheet(xs, zs, ex, ez, cell_charge(xs, N0, N1))
row, ws = phi_slab[:, np.argmin(abs(zs))], dual_widths(np.diff(xs))
slab_mean = np.sum(ws * row) / X
slab_amp = 2 * np.sum(ws * row * np.cos(k * xs)) / X


def slab_admittance(eps_ox, t_ox):
    load = EPS0 * k * eps_ox / np.tanh(k * t_ox)
    y = EPS0 * k * np.sqrt(eps_in * eps_out)
    th = np.tanh(k * np.sqrt(eps_in / eps_out) * d / 2)
    return y * (load + y * th) / (y + load * th)


series = [EPS0 / (t / e + d / 2 / eps_out)
          for t, e in ((t_top, eps_top), (t_bot, eps_bot))]
assert abs(slab_mean - (series[0] * phi_top + series[1] * phi_bot + N0)
           / sum(series)) < 1e-9
slab_formula = N1 / (slab_admittance(eps_top, t_top)
                     + slab_admittance(eps_bot, t_bot))
assert abs(slab_amp / slab_formula - 1) < 5e-3

# Neglected: graininess of uncorrelated point traps, cutoff at half thickness;
# rms for a uniform density N0, so it is larger near x = 0, where sigma peaks
q_max = 2 / d
rms = np.sqrt(N0 / (2 * np.pi)
              * quad(lambda q: q * mode_response(q)**2, 1e-9, q_max)[0])
W, M = 200.0, 200
q1 = 2 * np.pi * np.fft.fftfreq(M, W / M)
qq = np.hypot(q1[:, None], q1[None, :])
response = np.where((qq > 0) & (qq < q_max),
                    mode_response(np.where(qq > 0, qq, 1.0)), 0)
variances = []
for _ in range(40):
    r = rng.uniform(0, W, (2, int(round(N0 * W**2))))
    S = np.exp(-1j * np.outer(q1, r[0])) @ np.exp(-1j * np.outer(r[1], q1))
    variances.append(np.var(np.fft.ifft2(S * response).real * M**2 / W**2))
rms_sampled = np.sqrt(np.mean(variances))
assert abs(rms_sampled / rms - 1) < 0.06            # sampling noise

# Neglected: mobile carriers, estimated at the smooth extremes with 3 rms added;
# not a bound, since the point-trap potential is skewed and clusters exceed this
mass, valleys, gap = 0.5, 2, 2.0
kT = c.k * temperature / c.e
dos = 2 * valleys * mass * c.m_e / (2 * np.pi * c.hbar**2) * c.e * 1e-4


def carriers(energy):
    """Density (1/cm^2) for a Fermi level 'energy' (eV) above the band edge."""
    return dos * kT * np.log1p(np.exp(energy / kT))


fermi_sum = quad(lambda E: dos / (1 + np.exp((E + 0.1) / kT)), 0, 1.5)[0]
assert abs(fermi_sum / carriers(-0.1) - 1) < 1e-6
electrons = carriers(phi0 + phi1 + 3 * rms)
holes = carriers(-(gap + phi0 - phi1 - 3 * rms))
assert max(electrons, holes) < 1e-2 * N0 * TO_CM2

# Neglected: tunnelling through the top oxide in its largest smooth field
barrier, mass_ox, breakdown = 1.5, 0.2, (4.0, 10.0)
kappa = np.sqrt(2 * mass_ox * c.m_e * c.e) / c.hbar * 1e-9
F = field[0]
wkb = 2 * kappa * quad(lambda s: np.sqrt(barrier - F * s), 0, t_top)[0]
closed = 4 * kappa / (3 * F) * (barrier**1.5 - (barrier - F * t_top)**1.5)
assert abs(wkb / closed - 1) < 1e-8

print(f"HfO2: thickness {t_top:.1f} nm, relative permittivity {eps_top:.1f}")
print(f"SiO2: thickness {t_bot:.1f} nm, relative permittivity {eps_bot:.1f}")
print(f"trap density: mean {N0*TO_CM2:.2e}, cosine part {N1*TO_CM2:.2e} cm^-2")
print(f"period {period:.1f} nm, wave number {k:.5f} 1/nm")
print(f"gate potentials: top {phi_top:.2f} V, bottom {phi_bot:.2f} V")
print(f"eps0 = {EPS0:.6f} e/(V nm); 1 e/nm^2 = {TO_UC:.4f} uC/cm^2")
print(f"capacitances: top {C_top*TO_UC:.4f}, bottom {C_bot*TO_UC:.4f} uF/cm^2")
print(f"formula: mean sheet potential {phi0:.5f} V, amplitude {phi1:.5f} V")
print(f"solver, finest mesh: sheet potential {phi[0, n]:.5f} V at x = 0")
print(f"solver, finest mesh: sheet potential {phi[-1, n]:.5f} V at x = {X:.0f} nm")
for i, place in ((0, "x = 0"), (-1, f"x = {X:.0f} nm")):
    print(f"{place}: D above {D_up[i]*TO_UC:.5f}, below {D_down[i]*TO_UC:.5f},"
          f" jump {(D_up[i]-D_down[i])*TO_UC:.5f},"
          f" sigma {sigma[i]*TO_UC:.5f} uC/cm^2")
print(f"mean gate charge: top {Q_top/X*TO_UC:.5f},"
      f" bottom {Q_bot/X*TO_UC:.5f} uC/cm^2")
print(f"mean sheet charge {N0*TO_UC:.5f} uC/cm^2")
print(f"random mesh: {len(dxr)} by {len(dzr)} intervals, largest/smallest"
      f" spacing x {dxr.max()/dxr.min():.1f}, z {dzr.max()/dzr.min():.1f}")
print(f"random mesh, uniform sheet: largest potential error {uniform_error:.1e} V")
print(f"random mesh: total charge imbalance {neutrality:.1e} e/nm")
print(f"random mesh: Gauss error on a block of cells {block_error:.1e} e/nm")
print("graded meshes: intervals in x and per layer; largest errors of")
print(" potential (V), 3-point jump, bare jump (e/nm^2); contour Gauss (relative)")
for n_int, e in zip(sizes, table):
    print(f" {n_int:3d}  {e[0]:.3e}  {e[1]:.3e}  {e[2]:.3e}  {e[3]:.2e}")
print(f"observed orders, last two meshes: potential {orders[0]:.3f},"
      f" 3-point jump {orders[1]:.3f}, bare jump {orders[2]:.3f}")
print(f"finest spacings at the sheet: above {up:.5f}, below {down:.5f} nm")
print(f"bare jump error at x = 0: {bare_error:.3e},"
      f" predicted {bare_predicted:.3e} e/nm^2")
print(f"contour box: x from 0 to {box_x:.1f} nm, z from {-box_down:.1f}"
      f" to {box_up:.1f} nm")
print(f"outward flux: top {fluxes[0]:.6f}, bottom {fluxes[1]:.6f} e/nm")
print(f"outward flux: side in HfO2 {fluxes[2]:.6f}, in SiO2 {fluxes[3]:.6f} e/nm")
print(f"total flux {sum(fluxes):.6f}, enclosed charge {enclosed:.6f} e/nm")
print(f"monolayer slab: thickness {d:.2f} nm, permittivity in plane"
      f" {eps_in:.0f}, out of plane {eps_out:.0f}")
print(f"with slab: mean sheet potential {slab_mean:.4f} V,"
      f" amplitude {slab_amp:.4f} V")
print(f"point traps: mean spacing {N0**-0.5:.2f} nm, cutoff {q_max:.2f} 1/nm")
print(f"point traps, uniform mean density: rms potential {rms:.4f} V, sampled {rms_sampled:.4f} V")
print(f"carriers: mass {mass:.1f} m_e, valleys {valleys}, gap {gap:.1f} eV,"
      f" T {temperature:.0f} K, kT {kT*1e3:.2f} meV")
print(f"mobile density three rms beyond smooth extremes: electrons {electrons:.1e},"
      f" holes {holes:.1e} cm^-2")
print(f"largest smooth field: HfO2 {field[0]*10:.3f}, SiO2 {field[1]*10:.3f} MV/cm")
print(f"rough breakdown field: HfO2 {breakdown[0]:.0f}, SiO2 {breakdown[1]:.0f} MV/cm")
print(f"HfO2 tunnelling: barrier {barrier:.1f} eV, mass {mass_ox:.1f} m_e,"
      f" log10 of transmission {-wkb/np.log(10):.1f}")
print("all tests passed")
```

Printed output:

```
HfO2: thickness 10.0 nm, relative permittivity 18.0
SiO2: thickness 30.0 nm, relative permittivity 3.9
trap density: mean 3.00e+12, cosine part 2.00e+12 cm^-2
period 40.0 nm, wave number 0.15708 1/nm
gate potentials: top -1.20 V, bottom 0.00 V
eps0 = 0.055263 e/(V nm); 1 e/nm^2 = 16.0218 uC/cm^2
capacitances: top 1.5938, bottom 0.1151 uF/cm^2
formula: mean sheet potential -0.83790 V, amplitude 0.09793 V
solver, finest mesh: sheet potential -0.73999 V at x = 0
solver, finest mesh: sheet potential -0.93581 V at x = 20 nm
x = 0: D above 0.84440, below 0.04333, jump 0.80107, sigma 0.80109 uC/cm^2
x = 20 nm: D above 0.30980, below 0.14957, jump 0.16023, sigma 0.16022 uC/cm^2
mean gate charge: top -0.57710, bottom 0.09645 uC/cm^2
mean sheet charge 0.48065 uC/cm^2
random mesh: 24 by 27 intervals, largest/smallest spacing x 9.5, z 15.1
random mesh, uniform sheet: largest potential error 1.3e-14 V
random mesh: total charge imbalance 1.7e-14 e/nm
random mesh: Gauss error on a block of cells 4.4e-15 e/nm
graded meshes: intervals in x and per layer; largest errors of
 potential (V), 3-point jump, bare jump (e/nm^2); contour Gauss (relative)
  10  1.246e-03  5.319e-04  1.015e-03  4.91e-03
  20  3.176e-04  1.464e-04  3.900e-04  1.26e-03
  40  8.005e-05  3.680e-05  1.689e-04  3.17e-04
  80  2.007e-05  9.208e-06  7.952e-05  7.95e-05
observed orders, last two meshes: potential 1.996, 3-point jump 1.999, bare jump 1.086
finest spacings at the sheet: above 0.03962, below 0.11887 nm
bare jump error at x = 0: -7.873e-05, predicted -7.857e-05 e/nm^2
contour box: x from 0 to 7.0 nm, z from -4.0 to 3.0 nm
outward flux: top 0.315032, bottom -0.032104 e/nm
outward flux: side in HfO2 0.031722, in SiO2 0.008771 e/nm
total flux 0.323421, enclosed charge 0.323446 e/nm
monolayer slab: thickness 0.65 nm, permittivity in plane 15, out of plane 6
with slab: mean sheet potential -0.8056 V, amplitude 0.1048 V
point traps: mean spacing 5.77 nm, cutoff 3.08 1/nm
point traps, uniform mean density: rms potential 0.1102 V, sampled 0.1102 V
carriers: mass 0.5 m_e, valleys 2, gap 2.0 eV, T 300 K, kT 25.85 meV
mobile density three rms beyond smooth extremes: electrons 1.4e+06, holes 5.1e+00 cm^-2
largest smooth field: HfO2 0.530, SiO2 0.433 MV/cm
rough breakdown field: HfO2 4, SiO2 10 MV/cm
HfO2 tunnelling: barrier 1.5 eV, mass 0.2 m_e, log10 of transmission -22.1
all tests passed
```
